Electron Counting for a Gallium Adatom on GaN(0001)-2×2

**Problem**

The GaN(0001) surface ends in a layer of gallium atoms. Each is bonded to three nitrogen atoms below it and has one orbital pointing out of the surface. A 2×2 cell contains four such atoms. One extra gallium atom, the adatom, is placed in each cell and binds to three of them. The fourth surface atom, which the adatom does not touch, is called the rest atom.

Gallium has three valence electrons and nitrogen five; the gallium 3d shell is treated as core. The surface is neutral and undoped.

(a) Find how many electrons the four outward orbitals of the clean cell hold, and decide whether the clean surface satisfies electron counting.

(b) Show that one adatom per cell satisfies electron counting. Determine whether the rest-atom orbital and the remaining adatom orbital are filled or empty. In particular, test the proposal that the rest-atom orbital is filled.

(c) Find the adatom coverage that the rule requires in a cell of any size.

(d) The count in (b) assumes that three bonding levels lie below the two leftover orbitals. Check this with a small orbital model, using the following round parameters. The gallium levels are ε(s) = −12.0 eV and ε(p) = −6.0 eV. The Ga–Ga couplings are V(ssσ) = −1.6 eV, V(spσ) = 1.8 eV, V(ppσ) = 2.8 eV and V(ppπ) = −0.8 eV. The adatom is 2.50 Å from each of its three neighbours, and the surface lattice constant is 3.184 Å.

(e) Repeat the count for a gallium adatom on the opposite, nitrogen-terminated face.

(f) Compare the results with the bands of a full slab.

**Solution**

**The rule and its assumptions**

Electron counting is a criterion for a surface without partly filled orbitals. Bonding orbitals and nitrogen dangling orbitals lie low in energy and must each hold two electrons. Gallium dangling orbitals lie high and must be empty. If the available electrons match this filling, a gap between filled and empty states is possible at neutrality. If they do not match, then for the same structure and list of orbitals either some orbital is partly filled, or a high-lying orbital is occupied or a low-lying one emptied, at a cost in energy.

The rule says nothing directly about total energy. A structure that satisfies it can still lose to another one that also does.

**(a) The clean surface**

In the bulk every atom has four bonds. If each atom divides its valence electrons equally among them, the contributions to one bond are

Ga: 3/4,  N: 5/4,  3/4 + 5/4 = 2.

Every bulk bond is therefore full. These fractions are bookkeeping and do not describe the actual charge on the atoms.

A surface gallium atom keeps three bonds, to which it gives 3 × 3/4 = 9/4 electrons. What remains for its outward orbital is

3 − 9/4 = 3/4.

The four outward orbitals of the 2×2 cell hold

4 × 3/4 = 3 electrons.

The rule wants these orbitals empty, so the clean cell has three electrons too many. The number is also odd, so the electrons cannot all be placed in doubly occupied bands. The clean surface fails the count.

**(b) One adatom per cell**

The adatom brings three electrons:

N(available) = 3 + 3 = 6.

It also brings four valence orbitals, one s and three p. Together with the four outward orbitals of the surface atoms this makes eight orbitals.

Each of the three adatom–surface bonds combines one orbital of the adatom with one of a surface atom. Six orbitals thus become three bonding and three antibonding combinations. Two orbitals are left over: the fourth orbital of the adatom and the outward orbital of the rest atom. Both belong to gallium.

Filling the bonding combinations first requires

N(bonds) = 3 × 2 = 6,

N(available) − N(bonds) = 6 − 6 = 0.

Nothing remains for the leftover orbitals. The structure satisfies electron counting, and **both the rest-atom orbital and the remaining adatom orbital are empty**.

The proposal that the rest-atom orbital is filled is therefore wrong for this surface. Three full bonds and a full rest-atom orbital would need

6 + 2 = 8 electrons,

two more than the neutral cell has. The cell would carry a charge of −2e. The alternative is to keep the cell neutral and take the pair out of a bond, which part (d) shows to be costly.

**(c) The required coverage**

Let a cell contain M surface atoms and n adatoms, each bonded to three surface atoms that it shares with no other adatom. The available electrons are 3M/4 from the outward orbitals and 3n from the adatoms. The bonds need 6n. The excess is

Q = 3M/4 + 3n − 6n = 3M/4 − 3n.

Each adatom thus removes three electrons from the excess: it brings three but creates room for six. Setting Q = 0 gives

n/M = 1/4.

For M = 4 this is one adatom. The number of rest atoms is M − 3n = M/4, so there are as many rest atoms as adatoms.

Two limits show how the rule fails on either side. For n = 0 the excess is 3M/4, which for M = 4 is the three electrons of part (a). At the densest coverage with unshared neighbours, n/M = 1/3, there are no rest atoms left. A cell with M = 3 and n = 1 then has

Q = 9/4 − 3 = −3/4,

so its bonds lack 3/4 of an electron. At still higher coverage the adatoms must share neighbours or bind to each other, and this formula no longer applies.

**(d) Do the levels have the assumed order?**

Consider the adatom, its three neighbours and the rest atom. Each surface atom is represented by its outward sp³ hybrid,

h = (s + √3 p_z)/2,

where z points out of the surface. Its energy is the weighted mean of the atomic levels:

ε(h) = [ε(s) + 3ε(p)]/4 = (−12.0 − 18.0)/4 = −7.5 eV.

The bonds to the substrate and direct coupling between different surface hybrids are neglected. The rest atom then keeps the level −7.5 eV.

*Geometry.* The adatom sits above the centre of a triangle of surface atoms, at a horizontal distance 3.184/√3 = 1.838 Å from each. The unit vector from a surface atom to the adatom has horizontal and vertical components

l = 1.838/2.50 = 0.735,  n_z = √(1 − l²) = 0.678.

*Sign convention.* For a unit vector d pointing from atom i to atom j, the two-centre couplings are

⟨s_i|H|s_j⟩ = V(ssσ),

⟨s_i|H|p_bj⟩ = d_b V(spσ),  ⟨p_ai|H|s_j⟩ = −d_a V(spσ),

⟨p_ai|H|p_bj⟩ = d_a d_b [V(ppσ) − V(ppπ)] + δ_ab V(ppπ).

*Coupling to the horizontal p orbitals.* Let p_r be the adatom p orbital along the horizontal direction from the chosen surface atom to the adatom. Then

t = ⟨h|H|p_r⟩ = ½ l V(spσ) + (√3/2) l n_z [V(ppσ) − V(ppπ)]
 = 0.66 + 1.55 = 2.21 eV.

The horizontal p orbital perpendicular to this direction does not couple to h, because d has no component along it.

Let u_i be the horizontal unit vector from surface atom i to the adatom. Then ⟨h_i|H|p_x⟩ = t u_ix. The three vectors are 120° apart, so

Σ u_ix = 0,  Σ u_ix² = 3/2,  Σ u_ix u_iy = 0.

The normalized combination that couples to p_x is Σ u_ix h_i / √(3/2), and its coupling is

t (3/2)/√(3/2) = √(3/2) t = 2.71 eV.

The same holds for p_y. These two pairs form the doubly degenerate E symmetry. Each pair has the levels

E = (−7.5 − 6.0)/2 ± √[(1.5/2)² + 2.71²] = −6.75 ± 2.81,

which gives −9.6 eV and −3.9 eV, each occurring twice.

*Coupling to s and p_z.* The remaining surface combination is (h₁ + h₂ + h₃)/√3, of symmetry A₁. Since Σ u_ix = Σ u_iy = 0, it does not couple to p_x or p_y. For one surface atom,

⟨h|H|s⟩ = ½ V(ssσ) − (√3/2) n_z V(spσ)
 = −0.80 − 1.06 = −1.86 eV,

⟨h|H|p_z⟩ = ½ n_z V(spσ) + (√3/2)[n_z² V(ppσ) + l² V(ppπ)]
 = 0.61 + 0.74 = 1.35 eV.

Three equal contributions divided by √3 multiply each coupling by √3:

A = −3.22 eV for s,  B = 2.34 eV for p_z.

Let c_s, c_z and c_h be the amplitudes on s, p_z and the surface combination. The eigenvalue equations are

(E + 12.0) c_s = A c_h,  (E + 6.0) c_z = B c_h,

(E + 7.5) c_h = A c_s + B c_z.

Inserting the first two into the third and dividing by c_h gives

E + 7.5 = A²/(E + 12.0) + B²/(E + 6.0).

Its three solutions are −13.8, −7.9 and −3.8 eV. Their sum, −25.5 eV, equals the sum of the diagonal energies −12.0 − 6.0 − 7.5, as it must.

*Filling.* From below, the eight levels are

−13.8 (A₁), −9.6 (E, twice), −7.9 (A₁), −7.5 (rest atom), −3.9 (E, twice), −3.8 (A₁) eV.

Six electrons fill the first three levels. These are the three bonds, written as orbitals spread over all three neighbours instead of as separate pairs. The next two levels are the leftover orbitals of part (b), and they are empty. The assumed order holds in this model, with a separation of 9.6 − 7.9 = 1.7 eV.

The middle A₁ level is what the count calls the remaining adatom orbital. With c_h = 1 its other amplitudes are

c_s = −3.22/(−7.9 + 12.0) ≈ −0.8,  c_z = 2.34/(−7.9 + 6.0) ≈ −1.2.

The adatom share of the state is (0.6 + 1.5)/(0.6 + 1.5 + 1) ≈ 0.7. The orbital is mostly on the adatom, but it is not a pure atomic orbital.

The model also prices the neutral version of the rejected proposal. Moving a pair from an E bonding level to the rest atom raises the sum of one-electron energies by

2 × (−7.5 + 9.6) ≈ 4 eV.

This is an estimate at fixed atomic positions, without electron–electron interaction and without the substrate. In the slab of part (f), moving a pair across the gap costs less, about 2.1 eV (T4) or 2.7 eV (H3), which is twice the gap.

**(e) The nitrogen-terminated face**

On GaN(000−1) the four outward orbitals belong to nitrogen and hold 5/4 electrons each. With one gallium adatom,

N(available) = 4 × 5/4 + 3 = 8.

The three Ga–N bonds take six electrons. The rest atom is now nitrogen, its orbital lies low, and it takes the remaining two:

8 − 6 − 2 = 0.

The adatom orbital is empty. A filled rest-atom orbital beside an empty adatom orbital thus belongs to this face, where the rest atom is nitrogen.

The required coverage is the same. With M − 3n filled rest-atom orbitals,

5M/4 + 3n = 6n + 2(M − 3n) = 2M,

so 3n = 3M/4 and n/M = 1/4. The two faces share the coverage but not the filling.

**(f) Comparison with a slab**

The small model leaves out the substrate and the spreading of levels into bands. A slab calculation includes both. The slab has four Ga–N bilayers in a 2×2 cell, that is, 16 gallium and 16 nitrogen atoms, each with one s and three p orbitals. Its nitrogen levels are −26.0 eV (s) and −14.0 eV (p), and the Ga–N bond length is 1.95 Å. The Ga–N couplings at this length are V(ssσ) = −2.6, V(spσ) = 2.8, V(ppσ) = 4.4 and V(ppπ) = −1.2 eV. Ga–N and Ga–Ga couplings scale with the inverse square of the distance and are set to zero beyond 2.4 Å (Ga–N) and 2.6 Å (Ga–Ga). With these values the bulk gap of the model runs from about −14.8 to −7.3 eV. At about 7.5 eV it is more than twice the gap of real GaN, about 3.4 eV. The broken bonds of the lower face are saturated by four pseudo-hydrogen atoms. Each carries 3/4 electron, the share of the missing gallium neighbour. Energies are evaluated on a 6 × 6 mesh of wave vectors.

*Clean gallium face.* The number of electrons is

16 × 3 + 16 × 5 + 4 × 3/4 = 131.

Diagonalization gives 64 bands below an energy inside the bulk gap. They hold 128 electrons, and

131 − 128 = 3

electrons are left for the four outward orbitals. This agrees with part (a), but it is not an independent proof of the share of 3/4, because the pseudo-hydrogen charge was chosen by the same division of bonds. What the diagonalization adds is the number of low-lying bands, 64.

*Gallium face with adatom.* There are now 134 electrons, which fill 67 bands, three more than the 64 of the clean slab. The adatom was placed at two sites: T4, directly above a nitrogen atom of the first bilayer, and H3, above a hollow. The results are:

- T4: highest filled state −9.69 eV, lowest empty state −8.66 eV, gap 1.03 eV.
- H3: highest filled state −9.98 eV, lowest empty state −8.65 eV, gap 1.33 eV.

Both sites have a gap at neutral filling, so the count does not choose between them. The highest filled energies lie about 0.1 eV (T4) and 0.4 eV (H3) below the E level of the small model. The lowest empty state is centred on the rest atom and lies about 1.2 eV below the −7.5 eV that this atom has in the small model. The order of the two leftover levels is therefore reversed in the slab, and the gaps are smaller than the 1.7 eV separation of the small model. Both levels remain empty.

The location of the states supports the assignment. Of the three highest filled bands, a share of 0.82 (T4) or 0.83 (H3) lies on the adatom and its three neighbours. In the two lowest empty bands, whose weights add up to 2, the rest atom has 0.77 at either site. The adatom has 0.44 at T4 and 0.70 at H3. An even spread over the 33 gallium and nitrogen atoms would give each about 2/33 = 0.06.

The adatom weight at T4 is noticeably lower. There the adatom is 2.34 Å above a nitrogen atom, and the model includes the coupling between them. With this coupling switched off, the weight rises to 0.72, close to the H3 value, so within this model the coupling accounts for the difference. The difference itself depends on the cutoff: at H3 the adatom is 2.98 Å from three nitrogen atoms, and these couplings are omitted. Including them with the same scaling lowers the H3 weight to 0.39 and the H3 gap to 0.87 eV, both below the T4 values. The model therefore does not rank the two sites by weight or by gap. The sums 0.77 + 0.44 = 1.21 and 0.77 + 0.70 = 1.47 also show that a good part of these two bands lies on other atoms. The names "rest-atom orbital" and "adatom orbital" say where the states are centred, not where they end.

The outward hybrid of the rest atom gives the most direct answer to part (b). It holds 0.11 electrons at T4 and 0.10 at H3. If the rest-atom band were filled as well, the hybrid would hold about 1.2 electrons. This is less than 2 because part of that band lies on other orbitals. The 0.1 electron present at neutral filling comes from filled states that extend slightly onto this hybrid: about 0.08 from the 64 lower bands and about 0.03 from the three adatom-bond bands. "Empty" therefore refers to the surface state, and the population of the atomic hybrid is small but not zero.

*Nitrogen face with adatom.* This slab was calculated for the H3 site, with the adatom 2.10 Å from its nitrogen neighbours. At this site the adatom is also 2.48 Å from three gallium atoms of the first bilayer, and the model includes that coupling. The lower face of this slab ends in gallium, so each pseudo-hydrogen atom now carries 5/4 electron, the share of a missing nitrogen neighbour. The slab has 128 + 4 × 5/4 + 3 = 136 electrons in 68 filled bands and a gap of 4.57 eV, from −14.39 to −9.82 eV. The outward hybrid of the nitrogen rest atom holds 1.94 electrons. The same method thus finds a filled rest-atom orbital where the count predicts one.

**What the result does and does not establish**

The numbers of electrons and bonds do not depend on the chosen energies. The order of the levels does, and it was checked here for one set of round parameters with the substrate atoms in ideal positions. The gaps illustrate that order and are not predictions for real GaN. The bulk gap of the model is far too wide: the highest filled adatom-bond states lie about 5 eV above its valence-band top, more than the whole gap of the real crystal. The surface gap also depends on how the bulk gap is narrowed. If it is brought to 3.4 eV by raising the nitrogen p level to −8.1 eV, the gallium-face gaps stay near 1.0 eV (T4) and 1.3 eV (H3). If it is done by weakening the Ga–N V(ssσ) to −0.74 eV, the conduction band drops to the adatom-bond bands and these gaps close. In both cases the rest-atom hybrid holds only 0.1 to 0.2 electrons. The charge was not made self-consistent and no total energies were compared.

The filling also assumes neutrality. Electrons supplied by donors would enter the empty surface states, which are the lowest available in this model. How many do so depends on the doping and on the electrostatic potential near the surface, which the count does not contain. Whether the 2×2 adatom structure actually forms depends on its energy relative to other structures under the given growth conditions.

The main calculated values are collected in the numerical output.

Values computed for the example and the checks

```
Ga-N bond length: 1.95 angstrom
1x1 surface lattice constant: 3.184 angstrom
adatom-surface Ga distance: 2.50 angstrom
adatom-surface N distance (opposite face): 2.10 angstrom
Ga model levels s, p: -12.0, -6.0 eV
N model levels s, p: -26.0, -14.0 eV
Ga-N couplings ss, sp, pp-sigma, pp-pi: -2.6 2.8 4.4 -1.2 eV
Ga-Ga couplings ss, sp, pp-sigma, pp-pi: -1.6 1.8 2.8 -0.8 eV
energy used to separate bands of clean slabs: -11.0 eV
clean Ga face: electrons 131, bands below separator 64 per cell
clean Ga face: electrons in 4 dangling orbitals 3, per orbital 0.75
clean N face: electrons 133, bands below separator 68 per cell
clean N face: electrons in 4 dangling orbitals 5, per orbital 1.25
Ga face + Ga at T4: electrons 134, filled bands 67 per cell
Ga face + Ga at T4: highest filled -9.69 eV, lowest empty -8.66 eV
Ga face + Ga at T4: gap 1.03 eV
Ga face + Ga at T4: rest-atom outward hybrid holds 0.11 electrons
Ga face + Ga at T4: share of 3 top filled bands on adatom and its 3 neighbours 0.82
Ga face + Ga at T4: weight in 2 lowest empty bands (sum 2): rest atom 0.77, adatom 0.44
Ga face + Ga at H3: electrons 134, filled bands 67 per cell
Ga face + Ga at H3: highest filled -9.98 eV, lowest empty -8.65 eV
Ga face + Ga at H3: gap 1.33 eV
Ga face + Ga at H3: rest-atom outward hybrid holds 0.10 electrons
Ga face + Ga at H3: share of 3 top filled bands on adatom and its 3 neighbours 0.83
Ga face + Ga at H3: weight in 2 lowest empty bands (sum 2): rest atom 0.77, adatom 0.70
N face + Ga at H3: electrons 136, filled bands 68 per cell
N face + Ga at H3: highest filled -14.39 eV, lowest empty -9.82 eV
N face + Ga at H3: gap 4.57 eV
N face + Ga at H3: rest-atom outward hybrid holds 1.94 electrons
```
